# Why a midbarrier trap carries the largest zero-temperature sequential tunnelling current: test program

```python
# RESULT UNDER TEST
# One trap at position x in a barrier 0 < x < d, zero temperature:
#   filling rate  G_L = nu_L exp(-2 kappa x)        (from the emitter, left)
#   emptying rate G_R = nu_R exp(-2 kappa (d - x))  (to the collector, right)
# For nu_L = nu_R = nu the current is
#   I = e nu exp(-kappa d) / (2 cosh(2 kappa (x - d/2))),
# so a trap in the middle of the barrier carries the largest current.
# kappa: decay constant of the wave function; nu: attempt frequency.
# Lengths are in nm, energies in eV, rates in 1/s, currents in A.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import exp1, expit

q, hbar, m_e = const.e, const.hbar, const.m_e
k_eV = const.k / q

# Rough typical inputs: metal / hexagonal boron nitride / metal
layers = 9
d = 3.0
depth = 2.0              # trap depth = electrode barrier height
mass = 0.5               # tunnelling mass / electron mass
nu = 1.0e14
bias = 0.1
T_use, T_room = 77.0, 300.0
eps_r = 3.0              # trial isotropic value; hBN is higher in the plane
huang_rhys = 2.0         # trial lattice coupling
phonon = 0.16            # quantum of the strongly coupled mode
area = 100.0             # nm^2, for direct tunnelling
breakdown_field = 10.0   # MV/cm


def decay(energy):
    return np.sqrt(2 * mass * m_e * energy * q) / hbar * 1e-9


kappa = decay(depth)
mid = d / 2


def master_current(g_l, g_r, f_l=1.0, f_r=0.0, spins=1):
    """Stationary current from the rate matrix; state 0 is the empty trap."""
    fill = g_l * f_l + g_r * f_r
    empty = g_l * (1 - f_l) + g_r * (1 - f_r)
    if empty == 0:       # both contacts keep the trap full: no current
        return 0.0
    matrix = np.zeros((spins + 1, spins + 1))
    for s in range(1, spins + 1):
        matrix[s, 0] = fill
        matrix[s, s] = -empty
    matrix /= fill + empty
    matrix[0, :] = 1.0
    rhs = np.zeros(spins + 1)
    rhs[0] = 1.0
    p = np.linalg.solve(matrix, rhs)
    return q * (p[1:].sum() * g_r * (1 - f_r) - spins * p[0] * g_r * f_r)


def rates(x, nu_l=nu, nu_r=nu, width=d):
    return (nu_l * np.exp(-2 * kappa * x),
            nu_r * np.exp(-2 * kappa * (width - x)))


def best_position(current):
    res = minimize_scalar(lambda x: -np.log(current(x)),
                          bounds=(0.01, d - 0.01), method="bounded",
                          options={"xatol": 1e-9})
    return res.x


# Tail of a numerically computed bound state against the decay constant
step = 0.002
z = np.arange(-3.0, 3.0 + step / 2, step)
kin = hbar**2 / (2 * mass * m_e * (step * 1e-9)**2) / q
well = np.where(np.abs(z) < 0.15, -4.0, 0.0)
energy, state = eigh_tridiagonal(2 * kin + well, -kin * np.ones(len(z) - 1),
                                 select="i", select_range=(0, 0))
i1, i2 = np.argmin(abs(z - 0.8)), np.argmin(abs(z - 1.8))
tail_slope = -np.log((state[i2, 0] / state[i1, 0])**2) / (z[i2] - z[i1])
assert energy[0] < 0
assert abs(tail_slope / (2 * decay(-energy[0])) - 1) < 1e-3

# Current law: rate matrix against the derived cosh formula
I_max = q * nu * np.exp(-kappa * d) / 2
layer_x = (np.arange(layers) + 0.5) * d / layers
layer_I = np.array([master_current(*rates(x)) for x in layer_x])
formula_I = I_max / np.cosh(2 * kappa * (layer_x - mid))
assert np.allclose(layer_I, formula_I, rtol=1e-8, atol=0)


def resonance_current(g_l, g_r, level):
    """Zero-temperature Breit-Wigner current, window from -bias to 0."""
    half = hbar * (g_l + g_r) / 2 / q
    lo, hi = np.arcsinh((-bias - level) / half), np.arcsinh(-level / half)
    integral = quad(lambda u: 1 / np.cosh(u), lo, hi, limit=200)[0]
    return q / const.h * hbar**2 * g_l * g_r / (half * q) * integral


I_res = resonance_current(*rates(mid), -bias / 2)
assert abs(I_res / I_max - 1) < 1e-5
outer_ratio = resonance_current(*rates(layer_x[0]),
                                -bias * layer_x[0] / d) / layer_I[0]
assert 0 < outer_ratio < 1

# Position of the maximum: search against formula
x_equal = best_position(lambda x: master_current(*rates(x)))
assert abs(x_equal - mid) < 1e-5
grid = np.linspace(0, d, 603)[1:-1]
grid_I = np.array([master_current(*rates(x)) for x in grid])
assert np.argmax(grid_I) == len(grid) // 2
x_unequal = best_position(lambda x: master_current(*rates(x, 10 * nu, nu)))
assert abs(x_unequal - mid - np.log(10) / (4 * kappa)) < 1e-5
thin = 0.3
thin_x = np.linspace(0.001, thin - 0.001, 200)
thin_I = [master_current(*rates(x, 1e4 * nu, nu, thin)) for x in thin_x]
assert np.argmax(thin_I) == len(thin_x) - 1

half_x = brentq(lambda s: master_current(*rates(mid + s)) / I_max - 0.5,
                0.0, 1.0)
assert abs(2 * half_x - np.arccosh(2) / kappa) < 1e-6

# Spin: two ways to fill, one way to empty
x_spin = best_position(lambda x: master_current(*rates(x), spins=2))
assert abs(x_spin - mid - np.log(2) / (4 * kappa)) < 1e-5
spin_gain = master_current(*rates(x_spin), spins=2) / I_max
assert abs(spin_gain - np.sqrt(2)) < 1e-6


# Bias window and temperature
def thermal_current(x, temperature):
    level = -bias * x / d
    kt = k_eV * temperature
    return master_current(*rates(x), expit(-level / kt),
                          expit(-(level + bias) / kt))


thermal = {}
for temp in (T_use, T_room):
    thermal[temp] = thermal_current(mid, temp) / I_max
    assert abs(thermal[temp] - np.tanh(bias / (4 * k_eV * temp))) < 1e-8
    values = [thermal_current(x, temp) for x in grid]
    assert np.argmax(values) == len(grid) // 2

offset = 0.07            # trap level above emitter Fermi level at x = 0


def window_current(x):
    level = offset - bias * x / d
    return master_current(*rates(x), float(level < 0), float(level < -bias))


window_I = np.array([window_current(x) for x in grid])
x_window = grid[np.argmax(window_I)]
assert window_current(mid) == 0
assert abs(x_window - d * offset / bias) < 1.01 * (grid[1] - grid[0])


# Point trap facing a plane electrode, with anisotropic mass
def plane_weight(x, ratio):
    def tail(rho):
        r = np.sqrt(x**2 + ratio * rho**2)
        return 2 * np.pi * rho * np.exp(-2 * kappa * r) / r**2
    return quad(tail, 0, 6, epsabs=0, limit=200)[0]


for ratio in (0.6, 1.0, 1.7):
    expected = 2 * np.pi * exp1(2 * kappa * 0.5) / ratio
    assert abs(plane_weight(0.5, ratio) / expected - 1) < 1e-6


def inverse_law(x):
    return 1 / exp1(2 * kappa * x)


# The inverse rate is concave next to the contact and convex beyond x_inflect
x_inflect = brentq(lambda s: 2 * np.exp(-s) - (1 + s) * exp1(s),
                   0.01, 1.0) / (2 * kappa)
near = np.linspace(0.10, 0.95, 40) * x_inflect
beyond = np.linspace(1.05 * x_inflect, d, 2000)
assert np.all(np.diff(inverse_law(near), 2) < 0)
assert np.all(np.diff(inverse_law(beyond), 2) > 0)
# In the concave end strips the slower rate alone is below the central flow
assert inverse_law(d - x_inflect) > 2 * inverse_law(mid)
centre_rate = rates(mid)[0]


def point_rate(action):
    return centre_rate * exp1(action) / exp1(kappa * d)


def point_current(x):
    return master_current(point_rate(2 * kappa * x),
                          point_rate(2 * kappa * (d - x)))


assert abs(best_position(point_current) - mid) < 1e-5
assert np.argmax([point_current(x) for x in grid]) == len(grid) // 2
point_neighbour = point_current(layer_x[3]) / point_current(mid)


# Tilted barrier, elastic tunnelling at the trap energy
def tilted_actions(x):
    slope = bias / d
    left = quad(lambda s: 2 * decay(depth + slope * s), 0, x, epsabs=0)[0]
    right = quad(lambda s: 2 * decay(depth - slope * s), 0, d - x,
                 epsabs=0)[0]
    return left, right


def tilted_current(x):
    left, right = tilted_actions(x)
    return master_current(nu * np.exp(-left), nu * np.exp(-right))


x_tilt = best_position(tilted_current)
tilt_formula = -bias / (16 * depth) * (d + 2 / kappa)
assert abs((x_tilt - mid) / tilt_formula - 1) < 0.01
tilt_gain = tilted_current(x_tilt) / I_max


# Image-charge shift of the level between two metal planes, for a trap that is
# neutral when empty; in a layered barrier the in-plane permittivity sets it
def image_shift(x):
    n = np.arange(1, 20001)
    series = np.sum(n * d / ((n * d)**2 - x**2) - 1 / (n * d))
    scale = q / (4 * np.pi * const.epsilon_0 * eps_r * 1e-9)
    return -scale * (1 / (4 * x) + series / 2)


image_mid = image_shift(mid)
image_closed = -q * np.log(2) / (4 * np.pi * const.epsilon_0
                                 * eps_r * d * 1e-9)
assert abs(image_mid / image_closed - 1) < 1e-6
image_next = image_shift(layer_x[3]) - image_mid

# Lattice relaxation: overlap of two displaced oscillator ground states
shift_q = np.sqrt(2 * huang_rhys)
overlap = quad(lambda y: np.exp(-y**2 / 2 - (y - shift_q)**2 / 2)
               / np.sqrt(np.pi), -12, 14)[0]
lattice_factor = overlap**2
assert abs(lattice_factor - np.exp(-huang_rhys)) < 1e-8
assert bias < phonon

# Rough direct tunnelling at zero temperature: exponential factor only, no image
# lowering; the mass along the layers is the electron mass, in the barrier too
supply = quad(lambda w: min(w, bias)
              * np.exp(-2 * decay(depth + w - bias / 2) * d),
              0, 3, points=[bias], epsabs=0, limit=200)[0]
direct_I = q**3 * m_e / (2 * np.pi**2 * hbar**3) * supply * area * 1e-18
assert direct_I < 0.01 * I_max * lattice_factor

# Spin, tilt, temperature, point-trap, lattice and image terms, layer by layer;
# the image term shifts the level only, not the barrier, and is zero at centre
combined = []
for x in layer_x:
    left, right = tilted_actions(x)
    level = -bias * x / d + image_shift(x) - image_mid
    kt = k_eV * T_use
    combined.append(master_current(
        lattice_factor * point_rate(left), lattice_factor * point_rate(right),
        expit(-level / kt), expit(-(level + bias) / kt), spins=2))
combined = np.array(combined)
assert np.argmax(combined) == layers // 2
runner_up = np.sort(combined)[-2] / combined.max()

field = bias / d * 10    # V/nm to MV/cm
print(f"barrier thickness = {d:.1f} nm in {layers} layers")
print(f"trap depth = {depth:.1f} eV, mass = {mass:.1f} m_e")
print(f"attempt frequency = {nu:.1e} 1/s")
print(f"bias = {bias:.2f} V, field = {field:.3f} MV/cm")
print(f"field / rough breakdown field {breakdown_field:.0f} MV/cm"
      f" = {field / breakdown_field:.3f}")
print(f"kappa = {kappa:.4f} 1/nm, kappa d = {kappa * d:.3f}")
print(f"exp(-kappa d) = {np.exp(-kappa * d):.4e}")
print(f"rate at centre, each side = {centre_rate:.4e} 1/s")
print(f"mean cycle time at centre = {2e9 / centre_rate:.2f} ns")
print(f"maximum current = {I_max * 1e12:.4f} pA")
print(f"maximum electron flow = {I_max / q:.4e} 1/s")
print(f"best position, numerical search = {x_equal:.5f} nm")
print(f"full width at half maximum = {2 * half_x:.4f} nm")
for j in range(layers):
    print(f"layer {j + 1}: x = {layer_x[j]:.4f} nm,"
          f" I = {layer_I[j] * 1e12:.3e} pA,"
          f" I/Imax = {layer_I[j] / I_max:.3e}")
print(f"shift for nu_L = 10 nu_R = {x_unequal - mid:+.4f} nm")
print(f"shift from spin = {x_spin - mid:+.4f} nm,"
      f" peak factor = {spin_gain:.4f}")
print(f"shift from barrier tilt = {x_tilt - mid:+.4f} nm,"
      f" peak factor = {tilt_gain:.4f}")
print(f"first-order tilt shift = {tilt_formula:+.4f} nm")
for temp in (T_use, T_room):
    print(f"thermal factor at centre, {temp:.0f} K = {thermal[temp]:.4f}")
print(f"level offset tried = {offset:.2f} eV:"
      f" zero-temperature best x = {x_window:.3f} nm")
print(f"  its current / Imax = {window_I.max() / I_max:.2e}")
print(f"point trap: inverse rate convex beyond x = {x_inflect:.4f} nm")
print(f"point trap: layer 4 / layer 5 current = {point_neighbour:.4f}")
print(f"level width at centre = {2 * hbar * centre_rate / q:.2e} eV")
print(f"layer 1 resonance / sequential, no image shift = {outer_ratio:.3f}")
print(f"image shift at centre = {image_mid:.4f} eV")
print(f"image shift, layer 4 minus layer 5 = {image_next:.4f} eV")
print(f"lattice coupling S = {huang_rhys:.1f},"
      f" phonon = {phonon:.2f} eV")
print(f"lattice factor exp(-S) = {lattice_factor:.4f}")
print(f"direct current through {area:.0f} nm^2 = {direct_I:.2e} A")
print(f"direct / maximum trap current = {direct_I / I_max:.2e}")
print(f"combined: best layer = {np.argmax(combined) + 1},"
      f" I = {combined.max() * 1e12:.4f} pA")
print(f"combined: second-best / best layer = {runner_up:.4f}")
print("PASS")
```

Output:

```
barrier thickness = 3.0 nm in 9 layers
trap depth = 2.0 eV, mass = 0.5 m_e
attempt frequency = 1.0e+14 1/s
bias = 0.10 V, field = 0.333 MV/cm
field / rough breakdown field 10 MV/cm = 0.033
kappa = 5.1232 1/nm, kappa d = 15.370
exp(-kappa d) = 2.1140e-07
rate at centre, each side = 2.1140e+07 1/s
mean cycle time at centre = 94.61 ns
maximum current = 1.6935 pA
maximum electron flow = 1.0570e+07 1/s
best position, numerical search = 1.50000 nm
full width at half maximum = 0.2571 nm
layer 1: x = 0.1667 nm, I = 3.950e-06 pA, I/Imax = 2.332e-06
layer 2: x = 0.5000 nm, I = 1.202e-04 pA, I/Imax = 7.097e-05
layer 3: x = 0.8333 nm, I = 3.658e-03 pA, I/Imax = 2.160e-03
layer 4: x = 1.1667 nm, I = 1.112e-01 pA, I/Imax = 6.565e-02
layer 5: x = 1.5000 nm, I = 1.694e+00 pA, I/Imax = 1.000e+00
layer 6: x = 1.8333 nm, I = 1.112e-01 pA, I/Imax = 6.565e-02
layer 7: x = 2.1667 nm, I = 3.658e-03 pA, I/Imax = 2.160e-03
layer 8: x = 2.5000 nm, I = 1.202e-04 pA, I/Imax = 7.097e-05
layer 9: x = 2.8333 nm, I = 3.950e-06 pA, I/Imax = 2.332e-06
shift for nu_L = 10 nu_R = +0.1124 nm
shift from spin = +0.0338 nm, peak factor = 1.4142
shift from barrier tilt = -0.0106 nm, peak factor = 1.0017
first-order tilt shift = -0.0106 nm
thermal factor at centre, 77 K = 0.9989
thermal factor at centre, 300 K = 0.7474
level offset tried = 0.07 eV: zero-temperature best x = 2.103 nm
  its current / Imax = 4.15e-03
point trap: inverse rate convex beyond x = 0.0136 nm
point trap: layer 4 / layer 5 current = 0.0543
level width at centre = 2.78e-08 eV
layer 1 resonance / sequential, no image shift = 0.719
image shift at centre = -0.1109 eV
image shift, layer 4 minus layer 5 = -0.0087 eV
lattice coupling S = 2.0, phonon = 0.16 eV
lattice factor exp(-S) = 0.1353
direct current through 100 nm^2 = 9.95e-18 A
direct / maximum trap current = 5.88e-06
combined: best layer = 5, I = 0.3145 pA
combined: second-best / best layer = 0.0667
PASS
```
